**Retarded Airy function and Lorentzian broadening of Franz-Keldysh absorption**

The program tests that the Lorentzian average of $f(x)=\mathrm{Ai}'^2-x\mathrm{Ai}^2$ is $\operatorname{Im}\Phi(x-ig)$, with $\Phi=\mathrm{Ai}'C'-w\mathrm{Ai}C$ at $w=x-ig$ and $C=\mathrm{Bi}+i\mathrm{Ai}$, and not $\operatorname{Re}f(x-ig)$. Here $x$ is the gap minus the photon energy and $g$ the Lorentzian half-width, both divided by the electro-optic energy $\hbar\theta$. It asserts agreement with direct convolution at four points, where the largest error is $8\times10^{-10}$, and with a damped time integral. It also asserts the differential equation and source term of the Green function, the small-width and asymptotic laws, the zero-field limit and the absorption prefactor. At $x=3$, $g=1$ the faulty expression is negative, $-1.2\times10^{-5}$, while the correct average is $0.091$. For the GeSi example at 1550 nm and 50 kV/cm, the retarded function gives 542 cm⁻¹ and the faulty expression 167 cm⁻¹. The output also sizes neglected effects; Coulomb attraction and the assumed Lorentzian tail are large enough that neither the absolute absorption nor its relative change with field is a device prediction.

## Numerical verification

```python
"""Lorentzian broadening of the Franz-Keldysh spectrum.

Result under test: for parabolic bands in a uniform field, the sharp spectrum
f(x) = Ai'(x)^2 - x Ai(x)^2 broadened by a Lorentzian of half-width g is
Im Phi(x - i g), Phi(z) = Ai'(z) C'(z) - z Ai(z) C(z), C = Bi + i Ai,
and is not Re f(x - i g).
x = (gap - photon energy)/scale, g = half-width/scale,
scale = (e^2 F^2 hbar^2 / 2 mu)^(1/3), length = scale/(e F).
F is the field and mu the reduced electron-hole mass.
"Continued" labels the faulty expression Re f(x - i g).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.special import airy

PI = np.pi
Q, HBAR, M0 = const.e, const.hbar, const.m_e


def outgoing(z):
    """C = Bi + i Ai and its derivative, in a numerically stable form."""
    ai, aip = airy(np.exp(2j * PI / 3) * z)[:2]
    return 2 * np.exp(1j * PI / 6) * ai, 2 * np.exp(5j * PI / 6) * aip


def retarded(z):
    z = np.asarray(z, dtype=complex)
    ai, aip = airy(z)[:2]
    c, cp = outgoing(z)
    return aip * cp - z * ai * c


def sharp(z):
    ai, aip = airy(z)[:2]
    return aip**2 - z * ai**2


def broadened(z):
    return retarded(z).imag


def continued(z):
    return np.real(sharp(z))


def green_numerator(z, along, r):
    """4 r times the Green function between the origin and a point."""
    a, b = z + (along + r) / 2, z + (along - r) / 2
    ai, aip = airy(a)[:2]
    c, cp = outgoing(b)
    return aip * c - ai * cp


# ---------- outgoing solution and three-dimensional Green function ----------
for z in (0.7 - 0.2j, -3.0 - 0.4j):
    ai, aip, bi, bip = airy(z)
    c, cp = outgoing(z)
    assert abs(c - bi - 1j * ai) < 1e-10
    assert abs(cp - bip - 1j * aip) < 1e-10


def green(z, point):
    r = np.linalg.norm(point)
    return green_numerator(z, point[2], r) / (4 * r)


z_test = 0.6 - 0.3j
point = np.array([0.7, 0.4, -1.1])
step = 2e-3
laplacian = sum(green(z_test, point + step * u) + green(z_test, point - step * u)
                - 2 * green(z_test, point) for u in np.eye(3)) / step**2
assert abs(laplacian - (point[2] + z_test) * green(z_test, point)) < 1e-4
near = 1e-4 * np.array([0.6, 0.0, 0.8])
assert abs(green(z_test, near) + 1 / (4 * PI * 1e-4) + retarded(z_test) / 4) < 1e-3

# ---------- Lorentzian convolution from its definition ----------
grid = np.linspace(-100, 15, 800001)
sharp_grid = sharp(grid)
largest_convolution_error = 0.0
for x, g in ((0.7, 0.2), (2.0, 0.5), (-1.5, 0.3), (-4.0, 0.6)):
    main = trapezoid(sharp_grid * g / PI / ((grid - x)**2 + g**2), grid)
    # beyond the grid the oscillating part is negligible; the root remains
    tail = quad(lambda s: np.sqrt(s) / PI * g / PI / ((s + x)**2 + g**2),
                100, np.inf)[0]
    error = abs(main + tail - broadened(x - 1j * g))
    largest_convolution_error = max(largest_convolution_error, error)
    assert error < 2e-6
    assert abs(main + tail - continued(x - 1j * g)) > 1e-3

# ---------- time domain: decay against the average of decay and gain ----------
x, g = -1.0, 0.5
t = np.linspace(0, 40, 1000001)[1:]
wave = (4j * PI * t)**-1.5 * np.expm1(-1j * t**3 / 12) * np.exp(-1j * x * t)
field_part = 4 * trapezoid(wave * np.exp(-g * t), t).real
z = x - 1j * g
assert abs(field_part - (broadened(z) + np.sqrt(z).imag / PI)) < 1e-6
x, g = 2.0, 0.5
turn = np.exp(-1j * PI / 6)
rho = np.linspace(0, 60, 600001)[1:]
t = rho * turn
wave = (4j * PI * t)**-1.5 * np.expm1(-1j * t**3 / 12) * np.exp(-1j * x * t)
gain_average = 4 * (turn * trapezoid(wave * np.cosh(g * t), rho)).real
assert abs(gain_average - continued(x - 1j * g)) < 1e-7

# ---------- small width, asymptotic laws, sign, weak-field boundary ----------
for x in (0.7, -2.0):
    ai, aip, bi, bip = airy(x)
    g = 1e-4
    assert abs((broadened(x - 1j * g) - sharp(x)) / g - ai * bi) < 1e-3
    assert abs((continued(x - 1j * g) - sharp(x)) / g) < 1e-3
s, g = 12.0, 0.3
sigma = s + 1j * g
smooth = np.sqrt(sigma).real / PI
phase = 4 / 3 * sigma**1.5
damped = -(np.exp(1j * phase) / (4 * PI * sigma)).real
grown = -(np.cos(phase) / (4 * PI * sigma)).real
envelope_damped = np.exp(-2 * g * np.sqrt(s)) / (4 * PI * s)
envelope_grown = np.cosh(2 * g * np.sqrt(s)) / (4 * PI * s)
assert abs(broadened(-sigma) - smooth - damped) < 0.1 * envelope_damped
assert abs(continued(-sigma) - smooth - grown) < 0.1 * envelope_grown
assert abs(broadened(9 - 0.3j) / (0.3 / (2 * PI * 3)) - 1) < 0.01
negative_continued, positive_true = continued(3 - 1j), broadened(3 - 1j)
assert negative_continued < 0 < positive_true
for degrees, grows in ((55, False), (65, True)):
    ray = np.exp(-1j * np.radians(degrees))
    assert (abs(sharp(25 * ray)) > abs(sharp(10 * ray))) == grows

# ---------- zero field: the simple replacement is right there ----------
for x, g in ((1.0, 0.3), (-1.0, 0.3)):
    def root_lorentz(u):
        return 2 * u * u * g / PI / ((u * u + x)**2 + g**2)
    total = quad(root_lorentz, 0, 4, limit=200)[0] + quad(root_lorentz, 4, np.inf)[0]
    assert abs(total - np.sqrt(-x + 1j * g).real) < 1e-6

# ---------- device parameters: rough typical values for Ge-rich GeSi ----------
WAVELENGTH = 1550e-9      # m
GAP = 0.82                # eV, direct gap
WIDTH = 0.006             # eV, half-width at half maximum
FIELD = 50e5              # V/m
M_E, M_HH, M_LH = 0.040, 0.33, 0.043   # in free-electron masses
KANE = 26.0               # eV, momentum matrix energy
INDEX, EPS_R = 4.2, 16.2
LENGTH = 40e-6            # m, modulator length
BREAKDOWN = 100e5         # V/m, rough
INDIRECT_GAP = 0.66       # eV, rough
INDIRECT_ALPHA = 50.0     # 1/cm, rough size
GAP_SLOPE = -0.4e-3       # eV/K, rough
PHOTON = const.h * const.c / WAVELENGTH / Q


def reduced(hole):
    return M0 * M_E * hole / (M_E + hole)


def scales(mu, field):
    scale = ((Q * field * HBAR)**2 / (2 * mu))**(1 / 3)
    return scale, scale / (Q * field)


def argument(energy, hole, field, width=WIDTH, gap=GAP):
    return (gap - energy - 1j * width) * Q / scales(reduced(hole), field)[0]


def band_density(energy, hole, field, shape, width=WIDTH, gap=GAP):
    """Joint density of states of one hole band, both spins, 1/(J m^3)."""
    mu = reduced(hole)
    if field == 0:
        root = np.sqrt((energy - gap + 1j * width) * Q).real
        return 2 * (2 * mu / HBAR**2)**1.5 * root / (4 * PI**2)
    scale, length = scales(mu, field)
    z = argument(energy, hole, field, width, gap)
    return 2 * shape(z) / (4 * PI * scale * length**3)


def density(energy, field, shape=broadened, width=WIDTH, gap=GAP, heavy=M_HH):
    return sum(band_density(energy, hole, field, shape, width, gap)
               for hole in (heavy, M_LH))


def optical_factor(energy):
    """Absorption (1/m) per joint density; squared momentum = m0 KANE/6."""
    momentum2 = M0 * KANE * Q / 6
    return (PI * Q**2 * HBAR * momentum2
            / (INDEX * const.c * const.epsilon_0 * M0**2 * energy * Q))


def alpha(energy, field, shape=broadened, **options):
    return optical_factor(energy) * density(energy, field, shape, **options) / 100


# classical oscillators of equal strength: integrated absorption
number = 1e24
omega0 = PHOTON * Q / HBAR
strength = 2 * (M0 * KANE * Q / 6) / (M0 * PHOTON * Q)
plasma2 = number * strength * Q**2 / (const.epsilon_0 * M0)


def classical_alpha(ratio, damping=0.02):
    eps = plasma2 / omega0**2 / (1 - ratio**2 - 1j * damping * ratio)
    return ratio * omega0 * eps.imag / (INDEX * const.c)


area = (quad(classical_alpha, 0, 2, points=[1.0], limit=400)[0]
        + quad(classical_alpha, 2, np.inf)[0]) * HBAR * omega0
assert abs(area / (optical_factor(PHOTON) * number) - 1) < 1e-4

# weak-field limit and direct Lorentzian broadening in device units
assert abs(density(PHOTON, 0.5e5) / density(PHOTON, 0) - 1) < 5e-3
energies = np.linspace(GAP - 0.4, GAP + 1.5, 400001)
change = (density(energies, FIELD, continued, width=0.0)
          - density(energies, 0, width=0.0))
lorentz = WIDTH / PI / ((energies - PHOTON)**2 + WIDTH**2)
direct_change = trapezoid(change * lorentz, energies)
formula_change = density(PHOTON, FIELD) - density(PHOTON, 0)
assert abs(direct_change / formula_change - 1) < 5e-3

# ---------- Coulomb attraction, neglected by the model ----------
nodes, node_weights = np.polynomial.legendre.leggauss(300)
rho, rho_weights = 8 * (nodes + 1), 8 * node_weights
cosines, cosine_weights = np.polynomial.legendre.leggauss(40)


def coulomb_integral(z):
    """First-order Coulomb integral along a rotated radial path."""
    r = (rho * np.exp(1j * PI / 6))[:, None]
    value = green_numerator(z, r * cosines[None, :], r)**2 - np.exp(-r) / PI**2
    return ((rho_weights / rho) @ value @ cosine_weights).imag


# far from the edge the field drops out; remainder of order |z|^-3
z = 6 - 6j
assert abs(coulomb_integral(z) / (-np.angle(z) / PI**2) - 1) < 0.03


def rydberg(hole):
    """Exciton binding energy in meV."""
    hartree = const.physical_constants["Hartree energy in eV"][0]
    return 1000 * hartree / 2 * reduced(hole) / M0 / EPS_R**2


def coulomb_ratio(detuning, width, ryd):
    """Zero-field broadened absorption with / without Coulomb, in meV."""
    def line(e):
        return width / PI / ((e + detuning)**2 + width**2)
    n = np.arange(1, 3001)
    bound = np.sum(4 * PI * ryd**1.5 / n**3 * line(-ryd / n**2))

    def continuum(u):
        return (2 * u * 2 * PI * np.sqrt(ryd)
                / -np.expm1(-2 * PI * np.sqrt(ryd) / u) * line(u * u))
    free = np.sqrt(-detuning + 1j * width).real
    total = quad(continuum, 0, 10, limit=200)[0] + quad(continuum, 10, np.inf)[0]
    return (bound + total) / free


detuning, width = 1000 * (GAP - PHOTON), 1000 * WIDTH


def first_order_off(ryd):
    z = detuning - 1j * width
    return np.sqrt(ryd) * abs(np.angle(z)) / np.sqrt(-z).real


assert abs((coulomb_ratio(detuning, width, 1e-3) - 1) / first_order_off(1e-3) - 1) < 0.03

on_added = off_first = off_full = 0.0
for hole in (M_HH, M_LH):
    scale = scales(reduced(hole), FIELD)[0]
    z = argument(PHOTON, hole, FIELD)
    coupling = 2 * np.sqrt(rydberg(hole) * 1e-3 * Q / scale)
    fraction = coupling * PI / 2 * coulomb_integral(z) / broadened(z)
    on_added += fraction * band_density(PHOTON, hole, FIELD, broadened)
    off_band = band_density(PHOTON, hole, 0, broadened)
    off_first += off_band * first_order_off(rydberg(hole))
    off_full += off_band * (coulomb_ratio(detuning, width, rydberg(hole)) - 1)
on_added /= density(PHOTON, FIELD)
off_first /= density(PHOTON, 0)
off_full /= density(PHOTON, 0)

# ---------- other neglected effects ----------
spread = WIDTH / np.sqrt(2 * np.log(2))
offset = np.linspace(-8 * spread, 8 * spread, 8001)
gauss = np.exp(-offset**2 / (2 * spread**2)) / (spread * np.sqrt(2 * PI))
factor = optical_factor(PHOTON) / 100
gauss_on = factor * trapezoid(
    gauss * density(PHOTON + offset, FIELD, continued, width=0.0), offset)
gauss_off = factor * trapezoid(
    gauss * density(PHOTON + offset, 0, width=0.0), offset)


def tail_weight(e):
    return np.sqrt(e) * width / PI / ((e + detuning)**2 + width**2)


far_share = (quad(tail_weight, 100, np.inf)[0]
             / np.sqrt(-detuning + 1j * width).real)
hot_gap = GAP + 20 * GAP_SLOPE
light_scale = scales(reduced(M_LH), FIELD)[0]
barrier = quad(lambda v: np.sqrt(v * (1 - v)), 0, 1)[0]
tunnel_exponent = 2 * np.sqrt(2) * barrier * (INDIRECT_GAP * Q / light_scale)**1.5

on, off = alpha(PHOTON, FIELD), alpha(PHOTON, 0)
wrong_on = alpha(PHOTON, FIELD, continued)
sharp_on = alpha(PHOTON, FIELD, continued, width=0.0)
decibel = 10 * np.log10(np.e) * LENGTH * 100

# ---------- printed numbers ----------
print(f"largest convolution error (dimensionless): {largest_convolution_error:.1e}")
print(f"x=3, g=1: continued {negative_continued:.3e}, retarded {positive_true:.3e}")
print(f"s=12, g=0.3 oscillation factors: damped {np.exp(-0.6*np.sqrt(12)):.3f},"
      f" continued {np.cosh(0.6*np.sqrt(12)):.3f}")
print(f"wavelength {WAVELENGTH*1e9:.0f} nm, photon energy {PHOTON:.4f} eV")
print(f"direct gap {GAP:.3f} eV, detuning below gap {detuning:.2f} meV")
print(f"half-width {width:.1f} meV, amplitude decay time {HBAR/(WIDTH*Q)*1e15:.0f} fs")
print(f"field {FIELD/1e5:.0f} kV/cm, length {LENGTH*1e6:.0f} um")
print(f"masses (m0): electron {M_E}, heavy hole {M_HH}, light hole {M_LH}")
print(f"momentum matrix energy {KANE:.0f} eV, index {INDEX}, permittivity {EPS_R}")
for name, hole in (("heavy", M_HH), ("light", M_LH)):
    scale, length = scales(reduced(hole), FIELD)
    z = argument(PHOTON, hole, FIELD)
    print(f"{name}: reduced mass {reduced(hole)/M0:.4f} m0,"
          f" scale {scale/Q*1000:.2f} meV, length {length*1e9:.2f} nm")
    print(f"{name}: x {z.real:.4f}, g {-z.imag:.4f},"
          f" sharp f {sharp(z.real):.5f}")
    print(f"{name}: retarded {broadened(z):.5f}, continued {continued(z):.5f}")
print(f"on absorption, retarded: {on:.1f} 1/cm")
print(f"on absorption, continued: {wrong_on:.1f} 1/cm")
print(f"on absorption, no broadening: {sharp_on:.1f} 1/cm")
print(f"off absorption, retarded: {off:.1f} 1/cm")
print(f"field-induced change, retarded: {on-off:.1f} 1/cm")
print(f"change / off absorption, retarded: {(on-off)/off:.3f}")
print(f"off loss {off*decibel:.2f} dB, on loss {on*decibel:.2f} dB (full overlap)")
print(f"on loss, continued: {wrong_on*decibel:.2f} dB")
print(f"continued weak-field boundary: {GAP-WIDTH/np.sqrt(3):.4f} eV")
print(f"continued at 1550 nm, 2 kV/cm: {alpha(PHOTON, 2e5, continued):.1e} 1/cm")
print(f"50 meV above gap, zero field: {alpha(GAP+0.05, 0):.0f} 1/cm")
for kv in (50, 10, 5, 2):
    print(f"50 meV above gap, {kv} kV/cm: retarded {alpha(GAP+0.05, kv*1e5):.0f},"
          f" continued {alpha(GAP+0.05, kv*1e5, continued):.4g} 1/cm")
print(f"exciton binding: heavy {rydberg(M_HH):.2f}, light {rydberg(M_LH):.2f} meV")
print(f"Coulomb, on, first order: {100*on_added:+.0f} %")
print(f"Coulomb, off, first order: {100*off_first:+.0f} %, full: {100*off_full:+.0f} %")
print(f"Gaussian line, same full width: on {gauss_on:.1f}, off {gauss_off:.2f} 1/cm")
print(f"off tail from states over 100 meV above gap: {100*far_share:.0f} %")
print(f"20 K warmer: on {alpha(PHOTON, FIELD, gap=hot_gap):.1f},"
      f" off {alpha(PHOTON, 0, gap=hot_gap):.1f} 1/cm")
print(f"heavy-hole mass 0.21 m0: on {alpha(PHOTON, FIELD, heavy=0.21):.1f},"
      f" off {alpha(PHOTON, 0, heavy=0.21):.1f} 1/cm")
print(f"nonparabolicity measure, light scale/gap: {light_scale/Q/GAP:.3f}")
print(f"indirect absorption, rough input {INDIRECT_ALPHA:.0f} 1/cm,"
      f" / off absorption: {INDIRECT_ALPHA/off:.2f}")
print(f"interband tunnelling exponent (gap {INDIRECT_GAP} eV): {tunnel_exponent:.0f}")
print(f"field / rough breakdown field: {FIELD/BREAKDOWN:.2f}")
print("no test failed")
```

Output:

```
largest convolution error (dimensionless): 8.2e-10
x=3, g=1: continued -1.214e-05, retarded 9.110e-02
s=12, g=0.3 oscillation factors: damped 0.125, continued 4.059
wavelength 1550 nm, photon energy 0.7999 eV
direct gap 0.820 eV, detuning below gap 20.10 meV
half-width 6.0 meV, amplitude decay time 110 fs
field 50 kV/cm, length 40 um
masses (m0): electron 0.04, heavy hole 0.33, light hole 0.043
momentum matrix energy 26 eV, index 4.2, permittivity 16.2
heavy: reduced mass 0.0357 m0, scale 29.89 meV, length 5.98 nm
heavy: x 0.6726, g 0.2007, sharp f 0.01590
heavy: retarded 0.05168, continued 0.01432
light: reduced mass 0.0207 m0, scale 35.82 meV, length 7.16 nm
light: x 0.5612, g 0.1675, sharp f 0.02065
light: retarded 0.05181, continued 0.01932
on absorption, retarded: 542.1 1/cm
on absorption, continued: 167.2 1/cm
on absorption, no broadening: 182.9 1/cm
off absorption, retarded: 392.5 1/cm
field-induced change, retarded: 149.5 1/cm
change / off absorption, retarded: 0.381
off loss 6.82 dB, on loss 9.42 dB (full overlap)
on loss, continued: 2.90 dB
continued weak-field boundary: 0.8165 eV
continued at 1550 nm, 2 kV/cm: 1.1e-05 1/cm
50 meV above gap, zero field: 3862 1/cm
50 meV above gap, 50 kV/cm: retarded 4039, continued 4229 1/cm
50 meV above gap, 10 kV/cm: retarded 3865, continued 3976 1/cm
50 meV above gap, 5 kV/cm: retarded 3863, continued 6760 1/cm
50 meV above gap, 2 kV/cm: retarded 3862, continued 2.483e+06 1/cm
exciton binding: heavy 1.85, light 1.07 meV
Coulomb, on, first order: +67 %
Coulomb, off, first order: +55 %, full: +97 %
Gaussian line, same full width: on 194.4, off 0.02 1/cm
off tail from states over 100 meV above gap: 51 %
20 K warmer: on 709.1, off 497.1 1/cm
heavy-hole mass 0.21 m0: on 513.9, off 369.1 1/cm
nonparabolicity measure, light scale/gap: 0.044
indirect absorption, rough input 50 1/cm, / off absorption: 0.13
interband tunnelling exponent (gap 0.66 eV): 88
field / rough breakdown field: 0.50
no test failed
```
